# Initial ion-matrix sheath after a one-kilovolt step in a plasma: a program that tests the result

```python
"""Initial (ion-matrix) sheath at a planar electrode after a fast voltage step.

Result under test, in atomic units: s0 = sqrt(V0 / (2 pi n0)).
  V0 : voltage step            n0 : density of singly charged ions at rest
  s0 : thickness of the layer that the electrons leave
  Te : electron temperature as an energy      M : ion mass
Scaled units in the numerical solvers: length s0, voltage V0,
time 1/w with w the ion plasma frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Inputs; temperature and rise time are rough typical values
step_V = 1000.0
density_cm3 = 1.0e10
Te_eV = 3.0
rise_ns = 100.0
ion_mass_u = 10.81 + 2 * 18.998       # BF2+

bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
time_au = const.physical_constants["atomic unit of time"][0]
density_SI = density_cm3 * 1e6

# Formula in atomic units
V_au = step_V / hartree_eV
n_au = density_SI * bohr**3
M_au = ion_mass_u * const.atomic_mass / const.m_e
s0_au = np.sqrt(V_au / (2 * np.pi * n_au))
s0 = s0_au * bohr                     # metre
electron_time_ns = time_au / np.sqrt(4 * np.pi * n_au) * 1e9
ion_time_ns = time_au / np.sqrt(4 * np.pi * n_au / M_au) * 1e9


def layer_voltage(thickness, empty=0.0):
    """Integrate Poisson's equation twice in SI, from sheath edge to wall."""
    x = np.linspace(0, thickness, 8001)
    charge = const.e * density_SI * (x >= empty)
    enclosed = cumulative_trapezoid(charge, x, initial=0)
    field = (enclosed[-1] - enclosed) / const.epsilon_0
    return trapezoid(field, x)


s_root = brentq(lambda s: layer_voltage(s) - step_V, 1e-4, 2e-2)
assert abs(s_root / s0 - 1) < 1e-6

# An emptied layer at the wall: s^2 = s0^2 + d^2
tau = Te_eV / step_V
debye = s0 * np.sqrt(tau / 2)
empty_width = 5 * debye
s_empty = np.sqrt(s0**2 + empty_width**2)
s_empty_root = brentq(
    lambda s: layer_voltage(s, empty_width) - step_V, 1e-3, 2e-2)
# The density jump lies between grid points, hence the looser tolerance
assert abs(s_empty_root / s_empty - 1) < 5e-4


def warm_electron_sheath(temperature):
    """Newton solution of u'' = 2(1-exp(-u/T)), u(0)=1, u(2)=0."""
    x = np.linspace(0, 2, 4001)
    h = x[1] - x[0]
    u = np.where(x < 1, (1 - x)**2, 0.0)
    for _ in range(200):
        electrons = np.exp(-u[1:-1] / temperature)
        residual = (-(u[:-2] - 2 * u[1:-1] + u[2:]) / h**2
                    + 2 * (1 - electrons))
        bands = np.full((3, len(x) - 2), -1 / h**2)
        bands[1] = 2 / h**2 + 2 * electrons / temperature
        change = solve_banded((1, 1), bands, -residual)
        u[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    electrons = np.exp(-u / temperature)
    wall_field = (u[0] - u[1]) / h + h
    return x, electrons, trapezoid(1 - electrons, x), wall_field


def warm_formula(temperature):
    return np.sqrt(1 - temperature * (1 - np.exp(-1 / temperature)))


for trial in (tau, tau / 10):
    x_grid, n_e, charge_thickness, wall_slope = warm_electron_sheath(trial)
    assert abs(charge_thickness - warm_formula(trial)) < 2e-5
    assert abs(wall_slope - 2 * warm_formula(trial)) < 4e-5
    if trial == tau:
        edge_10, edge_50, edge_90 = np.interp([0.1, 0.5, 0.9], n_e, x_grid)

# Ion entry energy: Te/2 keeps the sheath positive, 0.45 Te does not
drop = np.linspace(1e-3, 10, 5000)    # potential drop / Te
assert np.all((1 + drop / 0.5)**-0.5 > np.exp(-drop))
assert np.any((1 + drop / 0.45)**-0.5 < np.exp(-drop))
edge_density_ratio = np.exp(-0.5)

# Floating drop: electron flux over the barrier equals ion flux
float_ratio = np.log(np.sqrt(M_au / (2 * np.pi)))
electron_flux = quad(
    lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
    np.sqrt(2 * float_ratio), np.inf, epsabs=1e-13)[0]
assert abs(electron_flux * np.sqrt(M_au) - 1) < 1e-6
float_V = float_ratio * Te_eV


def moving_ions(duration, rise, steps=1500):
    """Cold ion sheets; the voltage rises linearly, or at once if rise=0."""
    width = 5e-4
    borders = np.arange(5001) * width
    start = borders[:-1] + width / 2
    position = start.copy()
    velocity = np.zeros_like(start)
    dt = duration / steps
    times = np.arange(steps + 1) * dt
    edge = np.zeros(steps + 1)
    for k, t in enumerate(times):
        voltage = 1.0 if rise == 0 else min(t / rise, 1.0)
        moment = np.concatenate(
            ([0.0], np.cumsum(np.maximum(position, 0)) * width))
        edge[k] = np.interp(voltage / 2, moment, borders)
        if k < steps:
            kick = dt / 2 if k == 0 else dt
            velocity -= kick * np.maximum(edge[k] - start, 0)
            position += dt * velocity
    assert edge[-1] < borders[-2]
    assert np.all(np.diff(position) > 0)      # no overtaking
    # Recompute the final voltage as the integral of the field
    s = edge[-1]
    inside = (position > 0) & (start < s)
    field = 2 * (s - start[inside])
    places = np.concatenate(([0.0], position[inside], [s]))
    fields = np.concatenate(([field[0]], field, [0.0]))
    assert abs(trapezoid(fields, places) - 1) < 2e-3
    return times, edge


# Early-time laws; the allowed error is the size of the fourth-order term
t_short = 0.2
_, edge = moving_ions(t_short, 0)
assert abs(edge[-1] - (1 + t_short**2 / 4)) < 0.2 * t_short**4
t_short = 0.3
_, edge = moving_ions(t_short, t_short)
assert abs(edge[-1] - (1 + t_short**2 / 12)) < 0.06 * t_short**4

times, edge = moving_ions(1.0, 0)
assert edge[-1] > 1.1
growth_ns = np.interp(1.1, edge, times) * ion_time_ns

ramp_edges = {}
for ramp_ns in (10.0, 50.0, rise_ns):
    scaled_rise = ramp_ns / ion_time_ns
    ramp_edges[ramp_ns] = moving_ions(scaled_rise, scaled_rise)[1][-1]

effects = {
    "presheath depletion (edge density throughout)": edge_density_ratio**-0.5 - 1,
    "finite voltage rise": ramp_edges[rise_ns] - 1,
    "floating drop added to step": np.sqrt(1 + float_V / step_V) - 1,
    "old sheath wholly emptied": s_empty / s0 - 1,
    "electron temperature": warm_formula(tau) - 1,
}
largest = max(effects, key=lambda name: abs(effects[name]))

mm = 1e3
print("INPUTS")
print(f"voltage step: {step_V:.0f} V")
print(f"ion density: {density_cm3:.1e} cm^-3")
print(f"electron temperature (rough): {Te_eV:.1f} eV")
print(f"voltage rise time (rough): {rise_ns:.0f} ns")
print(f"BF2+ mass: {ion_mass_u:.2f} u")
print("MATRIX SHEATH")
print(f"step in atomic units: {V_au:.4f} hartree/e")
print(f"density in atomic units: {n_au:.4e} bohr^-3")
print(f"thickness in atomic units: {s0_au:.4e} bohr")
print(f"thickness s0: {s0 * mm:.3f} mm")
print(f"thickness s0: {s0 * 1e10:.3e} angstrom")
print(f"thickness from Poisson root: {s_root * mm:.3f} mm")
print(f"wall field 2V0/s0: {2 * step_V / s0 / 1e5:.2f} kV/cm")
print(f"uncovered ions n0*s0: {density_cm3 * s0 * 100:.2e} cm^-2")
print("TIME SCALES")
print(f"electron time 1/w_e: {electron_time_ns:.3f} ns")
print(f"ion time 1/w: {ion_time_ns:.1f} ns")
print(f"10% growth after perfect step: {growth_ns:.1f} ns")
print("ELECTRON EDGE")
print(f"Debye length: {debye * mm:.3f} mm")
print(f"electron density 50% of n0 at x: {edge_50 * s0 * mm:.3f} mm")
print(f"10%-90% electron edge width: {(edge_90-edge_10)*s0*mm:.3f} mm")
print("EDGE AT END OF LINEAR VOLTAGE RAMP")
for ramp_ns, value in ramp_edges.items():
    print(f"ramp {ramp_ns:.0f} ns: {value * s0 * mm:.3f} mm")
print("PLASMA BEFORE THE STEP")
print(f"sheath-edge/bulk density: {edge_density_ratio:.3f}")
print(f"thickness at that density: {s0*edge_density_ratio**-0.5*mm:.3f} mm")
print(f"floating drop: {float_V:.1f} V")
print(f"assumed old sheath, 5 Debye lengths: {empty_width * mm:.3f} mm")
print("CHANGE OF THICKNESS BY NEGLECTED EFFECTS")
for name, value in effects.items():
    print(f"{name}: {100 * value:+.2f} %")
print(f"largest: {largest}")
print("all assertions hold")
```

Running it gives:

```
INPUTS
voltage step: 1000 V
ion density: 1.0e+10 cm^-3
electron temperature (rough): 3.0 eV
voltage rise time (rough): 100 ns
BF2+ mass: 48.81 u
MATRIX SHEATH
step in atomic units: 36.7493 hartree/e
density in atomic units: 1.4818e-15 bohr^-3
thickness in atomic units: 6.2825e+07 bohr
thickness s0: 3.325 mm
thickness s0: 3.325e+07 angstrom
thickness from Poisson root: 3.325 mm
wall field 2V0/s0: 6.02 kV/cm
uncovered ions n0*s0: 3.32e+09 cm^-2
TIME SCALES
electron time 1/w_e: 0.177 ns
ion time 1/w: 52.9 ns
10% growth after perfect step: 37.6 ns
ELECTRON EDGE
Debye length: 0.129 mm
electron density 50% of n0 at x: 3.299 mm
10%-90% electron edge width: 0.444 mm
EDGE AT END OF LINEAR VOLTAGE RAMP
ramp 10 ns: 3.334 mm
ramp 50 ns: 3.509 mm
ramp 100 ns: 3.789 mm
PLASMA BEFORE THE STEP
sheath-edge/bulk density: 0.607
thickness at that density: 4.269 mm
floating drop: 14.3 V
assumed old sheath, 5 Debye lengths: 0.644 mm
CHANGE OF THICKNESS BY NEGLECTED EFFECTS
presheath depletion (edge density throughout): +28.40 %
finite voltage rise: +13.98 %
floating drop added to step: +0.71 %
old sheath wholly emptied: +1.86 %
electron temperature: -0.15 %
largest: presheath depletion (edge density throughout)
all assertions hold
```
